# Hard-wall electron level of a 5 nm InGaAs fin with nonparabolicity

## Problem

A tall fin of In$_{0.53}$Ga$_{0.47}$As has width $W=5$ nm. Its conduction band has the band-edge mass $m^*=0.041\,m_0$ and the gap $E_g=0.74$ eV, both rough room-temperature values. Energies are measured from the bulk conduction-band edge of the fin. The potential inside is flat, the fin is unstrained, and the electron is at rest along the two free directions. The dispersion is of Kane form,

$$E(1+\alpha E)=\frac{\hbar^2k^2}{2m^*},\qquad \alpha=\frac{(1-m^*/m_0)^2}{E_g}.$$

A hard wall here means a surface on which the conduction-band envelope vanishes.

(a) Show where the expression for $\alpha$ comes from.

(b) Show that the lowest level has $k=\pi/W$ even though the band is not parabolic, and find the level.

(c) By how much does the parabolic band with the same $m^*$ overestimate it? Give a general formula, its limits and the numbers.

(d) Find the valence-band share of the state and the sensitivity of the level to the width.

(e) Replace the hard walls by oxide walls of finite height. Does the overestimate survive? Estimate the other main effects left out.

## Solution

### (a) The nonparabolicity coefficient

Take one conduction band and one valence band, separated by $E_g$ and coupled by a term linear in $k$. Both also carry the free-electron energy $\hbar^2k^2/2m_0$. Define

$$\gamma=\frac{\hbar^2k^2}{2m^*},\qquad r=\frac{m^*}{m_0},$$

so that the free-electron energy is $r\gamma$. The secular equation of the two-by-two Hamiltonian is

$$(E-r\gamma)(E-r\gamma+E_g)=C\gamma ,$$

where $C\gamma$ is the squared coupling. The band-edge mass fixes $C$. At small $k$ the left side is $(E-r\gamma)E_g$ to first order, and $E$ must equal $\gamma$ to that order, so $C=(1-r)E_g$.

With $\varepsilon=E-r\gamma$, division by $E_g$ gives

$$\varepsilon+\frac{\varepsilon^2}{E_g}=(1-r)\gamma .$$

To second order in $\gamma$, the $\varepsilon^2$ term may be evaluated with $\varepsilon=(1-r)\gamma$. Adding back $r\gamma$,

$$E=\gamma-\frac{(1-r)^2}{E_g}\gamma^2+O(\gamma^3).$$

The Kane form gives $E=\gamma-\alpha E^2=\gamma-\alpha\gamma^2+O(\gamma^3)$. Equating the second-order terms yields $\alpha=(1-r)^2/E_g$. The match is made at small $k$; at larger $k$ the Kane form is a model, whose error is estimated in part (e). For this fin

$$\alpha=\frac{(1-0.041)^2}{0.74\ \text{eV}}=1.243\ \text{eV}^{-1}.$$

### (b) Quantization and the level

A dispersion alone does not state a boundary-value problem. A Hamiltonian that has this dispersion acts on a conduction envelope $u(x)$ and a valence envelope $v(x)$:

$$Eu=P\frac{dv}{dx},\qquad \left(E+\frac1\alpha\right)v=-P\frac{du}{dx},\qquad P^2=\frac{\hbar^2}{2m^*\alpha}.$$

Its effective gap is $1/\alpha$, slightly larger than $E_g$, because the free-electron terms have been absorbed into the parameters. The opposite signs of the two derivatives make the Hamiltonian Hermitian: integration by parts turns one coupling into the other, and the boundary term vanishes when $u=0$ at both walls.

For an electron level $E>0$, the second equation gives $v=-Pu'/(E+1/\alpha)$. Inserting this in the first,

$$-P^2u''=E\left(E+\frac1\alpha\right)u .$$

Multiplication by $\alpha$, with $\alpha P^2=\hbar^2/2m^*$, gives

$$-\frac{\hbar^2}{2m^*}u''=E(1+\alpha E)\,u .$$

This is the equation of an ordinary box with $E(1+\alpha E)$ in place of the energy. The conditions $u(0)=u(W)=0$ give $u\propto\sin(n\pi x/W)$ with $n=1,2,\dots$. No condition is imposed on $v$, which follows from $u$. Since $E(1+\alpha E)$ increases with $E$ for $E>0$, the lowest electron level has $n=1$ and $k=\pi/W$.

From here on $\gamma$ denotes the value at this wave number, which is the parabolic level:

$$\gamma=\frac{\hbar^2\pi^2}{2m^*W^2}.$$

The level $E_1$ satisfies $\alpha E_1^2+E_1-\gamma=0$. The roots are $[-1\pm\sqrt{1+4\alpha\gamma}]/2\alpha$. The lower sign gives a negative energy, which belongs to the valence band. The upper sign gives

$$E_1=\frac{\sqrt{1+4\alpha\gamma}-1}{2\alpha}.$$

For the numbers, $\hbar^2/2m_0=0.03810$ eV nm$^2$, so $\hbar^2/2m^*=0.03810/0.041=0.929$ eV nm$^2$. With $k=\pi/5=0.6283$ nm$^{-1}$,

$$\gamma=0.9293\times(0.6283)^2=0.367\ \text{eV},\qquad \alpha\gamma=0.456 ,$$

$$E_1=\frac{\sqrt{1+4(0.4559)}-1}{2(1.2428)}\ \text{eV}=\frac{1.680-1}{2.486}\ \text{eV}=0.274\ \text{eV}.$$

Diagonalizing the two-envelope Hamiltonian on a grid of 1000 intervals across the fin, without using the formula, gives the same 0.2737 eV to the four decimals printed in the numerical output.

### (c) The overestimate

Dividing $E_1(1+\alpha E_1)=\gamma$ by $E_1$ gives $\gamma/E_1=1+\alpha E_1$. The error of the parabolic level, relative to the Kane level, is therefore

$$\frac{\gamma-E_1}{E_1}=\alpha E_1 .$$

No expansion has been made. For this fin it is $1.243\times0.2737=0.34$. The parabolic mass places the level 34 % too high, by 93 meV, within the hard-wall Kane model.

At 300 K, $k_BT=25.85$ meV, so the difference is $3.6\,k_BT$. In a nondegenerate fin with the Fermi level held fixed, the Boltzmann factor at the subband bottom would be too small by about $e^{3.6}\approx37$. The sheet density would be too small by more, about 64, because the Kane density of states for motion along the free directions carries the extra factor $1+2\alpha E$. Both figures need a nondegenerate fin; at $3\times10^{12}$ electrons/cm$^2$ the Fermi level lies about 95 meV ($3.7\,k_BT$) above the subband bottom and they do not apply.

**Wide fin.** When $\alpha\gamma\ll1$, $E_1\approx\gamma$ and the relative error is close to $\alpha\gamma$, which falls as $1/W^2$. The corrected energy is then $E_1\approx\gamma(1-\alpha\gamma)$. At 5 nm this expansion is already poor: it gives $0.3669(1-0.4559)=0.200$ eV, which is 27 % below the full Kane level. The square root has to be kept.

**Narrow fin.** When $\alpha\gamma\gg1$, the formula tends to $E_1\approx\sqrt{\gamma/\alpha}=P\pi/W$. The level then grows as $1/W$, whereas the parabolic one grows as $1/W^2$. This is a limit of the formula; a real band does not follow the Kane form to such energies.

With mass, gap and hard walls held fixed, the width dependence is:

| $W$ (nm) | parabolic (eV) | Kane (eV) | excess |
|---:|---:|---:|---:|
| 3 | 1.019 | 0.589 | 73 % |
| 5 | 0.367 | 0.274 | 34 % |
| 8 | 0.143 | 0.124 | 15 % |
| 10 | 0.092 | 0.083 | 10 % |
| 20 | 0.023 | 0.022 | 3 % |

The 3 nm entry marks the edge of the model's use. Its Kane level lies above the bulk edge of the L valleys, roughly 0.55 eV above the $\Gamma$ edge. Those valleys have confinement energies of their own, not computed here, so a one-valley model cannot say which level is lowest. At 5 nm the level is still about 0.28 eV below the bulk L edge. Confinement by hard walls raises the L levels further, so the lowest level remains a $\Gamma$ level.

### (d) Valence share and width sensitivity

With $u=A\sin kx$, the second envelope is $v=-APk\cos kx/(E_1+1/\alpha)$. Over the fin, $\sin^2kx$ and $\cos^2kx$ have equal integrals at $k=\pi/W$. The ratio of valence to conduction weight is therefore

$$\frac{P^2k^2}{(E_1+1/\alpha)^2}=\frac{E_1(E_1+1/\alpha)}{(E_1+1/\alpha)^2}=\frac{\alpha E_1}{1+\alpha E_1},$$

where the dispersion in the form $P^2k^2=E_1(E_1+1/\alpha)$ was used. A ratio $q$ corresponds to a share $q/(1+q)$, so the valence share is

$$\frac{\alpha E_1}{1+2\alpha E_1}=\frac{0.340}{1.680}=0.20 .$$

One fifth of the state is valence-like, so this electron is far from a pure band-edge state.

For the sensitivity, differentiate $E_1+\alpha E_1^2=\gamma$ with respect to $W$. Since $\gamma\propto W^{-2}$,

$$(1+2\alpha E_1)\frac{dE_1}{dW}=-\frac{2\gamma}{W},$$

$$\frac{dE_1}{dW}=-\frac{2(0.3669\ \text{eV})}{(5\ \text{nm})(1.680)}=-87\ \text{meV/nm}.$$

A width error of half a nanometre moves the level by 0.04 to 0.05 eV, about half of the nonparabolic correction. The parabolic band lacks the factor $1+2\alpha E_1$ and would exaggerate this sensitivity by 68 %. These figures hold for hard walls only: with the oxide walls of part (e) the slope is about $-39$ meV/nm, and the parabolic model gives $-37$ or $-44$ meV/nm for the two wall masses used there.

### (e) Finite walls and other neglected effects

**Matching conditions.** Let the wall have a conduction edge $E_c$ and a valence edge $E_v$, both measured from the fin's conduction edge, and assume the same coupling $P$ in both materials. In the wall,

$$(E-E_c)u=Pv',\qquad (E-E_v)v=-Pu'.$$

Integrating these equations across the interface shows that $u$ and $v$ are both continuous, because the terms without derivatives are finite. Place $x=0$ at the middle of the fin. The lowest state has $u=\cos kx$ inside and $u\propto e^{-\kappa x}$ beyond the right-hand wall. The equations for $v$ then give, at $x=W/2$,

$$\left.\frac{v}{u}\right|_{\rm in}=\frac{Pk\tan(kW/2)}{E+1/\alpha},\qquad
\left.\frac{v}{u}\right|_{\rm out}=\frac{P\kappa}{E-E_v}.$$

Equating them,

$$k\tan\frac{kW}{2}=S_K\equiv\frac{\kappa\,(E+1/\alpha)}{E-E_v},\qquad P^2\kappa^2=(E_c-E)(E-E_v).$$

The expression for $\kappa$ follows from eliminating $v$ in the wall. The quantity $S_K$ measures the stiffness of the wall: as $S_K\to\infty$, $kW/2\to\pi/2$ and the hard-wall result returns.

**What "hard" requires.** If $E_c\to\infty$ at fixed $E_v$, then $\kappa/(E-E_v)=\sqrt{(E_c-E)/(E-E_v)}/P$ diverges and $u$ vanishes at the wall. If both edges recede equally, the same ratio tends to $1/P$, the stiffness stays finite, and the level of this fin is 0.170 eV instead of 0.274 eV. The condition $u=0$ is therefore part of the problem and does not follow from a large wall gap alone.

**Oxide-like numbers.** For Al$_2$O$_3$ take the rough values $E_c=2.5$ eV and a gap $G=6.5$ eV, so $E_v=-4.0$ eV. The matching condition gives $E=0.149$ eV, which is 125 meV below the hard-wall value. For these values the correction is larger than the 93 meV due to nonparabolicity. It depends on the oxide parameters: for six settings with $E_c$ from 2 to 3.5 eV, $G$ from 6 to 7 eV and a band-edge wall mass from 0.15 to $0.5\,m_0$ (a different $P$ in the wall, with $u$ and $Pv$ continuous) it lies between about 90 and 140 meV.

For the parabolic comparison, keep the band-edge masses constant. The wall mass $m_w$ follows from the same $P$ through $\hbar^2/2m_w=P^2/G$, which gives $m_w=0.33\,m_0$. Continuity of $u$ and $u'/m$ gives $k\tan(kW/2)=S_p$ with

$$S_p=\frac{m^*}{m_w}\,\frac{\sqrt{2m_w(E_c-E)}}{\hbar}.$$

The resulting level is 0.139 eV, which is 9.5 meV *below* the finite-wall Kane level. With this choice of wall mass, the overestimate has changed sign.

The reason appears on comparing the two stiffnesses at the same energy. Using $\hbar/\sqrt{2m_w}=P/\sqrt G$ and $\hbar^2/2m^*=\alpha P^2$,

$$S_p=\frac{\sqrt{E_c-E}}{\alpha P\sqrt G},\qquad
S_K=\frac{1+\alpha E}{\alpha P}\sqrt{\frac{E_c-E}{E-E_v}},$$

$$\frac{S_K}{S_p}=(1+\alpha E)\sqrt{\frac{G}{E-E_v}} .$$

Both factors exceed one for $0<E<E_c$, since $E-E_v=G-(E_c-E)<G$. At $E=0.1485$ eV the stiffnesses are $S_K=0.83$ nm$^{-1}$ and $S_p=0.56$ nm$^{-1}$. Nonparabolicity thus does two opposing things: it lowers the energy at given $k$, and it stiffens the wall, which raises $k$. With hard walls $k$ is pinned and the first effect acts alone. With these oxide parameters and the band-edge wall mass, the second outweighs the first: starting from the parabolic level, the energy falls by 18 meV at fixed $k$, and the increase in $k$ then raises it by 28 meV. The reversal needs the second factor of $S_K/S_p$, which belongs to the wall. With the fin factor $1+\alpha E$ alone, that is a Kane fin and a constant wall mass of $0.33\,m_0$, the level is 0.132 eV and the parabolic level stays 7 meV above it.

The sign is not robust, however. A constant wall mass of $0.21\,m_0$ in the parabolic model reproduces the decay constant $\kappa$ of the Kane wall at its level. The parabolic level is then 0.160 eV, which is 11 meV *above* the Kane level. The sign of the difference thus depends on which wall mass the parabolic model is given.

**Smaller effects.** Each estimate below starts from the hard-wall fin and changes one thing.

- *Form of the dispersion.* A three-level Kane dispersion with a split-off energy of 0.33 eV, the same $m^*$ and the free-electron term kept explicitly, evaluated at $k=\pi/W$, gives 0.280 eV, or 6 meV more. About 2 meV of this is the error of the small-$k$ match made in part (a) and the rest comes from the split-off band. This model assigns the whole mass to the interband coupling, which implies a Kane energy $E_P\approx19$ eV. With a larger $E_P$ of 22 to 26 eV and a remote-band term that restores the same $m^*$, the shift is $-3$ to $-16$ meV instead. An eight-band dispersion with $E_P\approx25$ eV and rough Luttinger parameters gives about $-6$ meV along [100] and $-13$ meV along [110], with a valence share near one quarter. The form of the dispersion thus leaves an uncertainty of order 10 meV of either sign.
- *Fin height.* For hard surfaces at the top and bottom of a fin of height $H$, the box equation for $u$ becomes two-dimensional, and $\pi^2/W^2$ is replaced by $\pi^2/W^2+\pi^2/H^2$. For $H=30$ nm this adds 6 meV.
- *Channel charge.* With $3\times10^{12}$ electrons/cm$^2$, symmetric gates and relative permittivity 13.9, one Poisson step from the hard-wall density raises the level by 23 meV relative to the band edge at the wall. The band edge at the centre itself rises by 30 meV, so measured from there the level falls by 7 meV.
- *Cooling.* At 77 K, with a rough gap of 0.80 eV and the mass scaled in proportion to it, the level falls by 12 meV. This follows from the assumed mass: if the mass follows only half of the gap change the fall is 4 meV, and at fixed mass the level rises by 4 meV.

**Comparison with a real fin.** Of the effects estimated in this part, the hard wall changes the level most, by an amount comparable to or larger than the nonparabolic correction. The estimate above moves the level from 0.27 to about 0.15 eV. That second number is itself rough, because one coupling $P$ has been carried into an amorphous oxide and the interface has been taken as abrupt. The 34 % overestimate therefore answers the hard-wall problem as posed; it should not be used as a correction factor for an oxide-clad fin, where the difference found here is much smaller and its sign depends on the wall mass used in the parabolic model.

## Computed results

```
Fin width                              5.0 nm
Band gap (rough, 300 K)                0.74 eV
Band-edge mass (rough)                 0.041 m0
hbar^2/(2 m0)                          0.03810 eV nm^2
hbar^2/(2 m*)                          0.9293 eV nm^2
Wave number pi/W                       0.6283 1/nm
Nonparabolicity alpha                  1.2428 1/eV
Coupling P                             0.8647 eV nm
Parabolic level                        0.3669 eV
Product alpha*gamma                    0.4559
Kane level, formula                    0.2737 eV
Kane level, diagonalization            0.2737 eV
First-order expansion of Kane level    0.1996 eV
Overestimate                           93.1 meV
Overestimate relative to Kane level    34.0 %
Thermal energy kT at 300 K             25.85 meV
Overestimate in units of kT            3.60
Boltzmann factor exp(overestimate/kT)  36.7
Valence weight of the state            20.2 %
Width sensitivity dE1/dW               -87.3 meV/nm
W =  3.0 nm: parabolic 1.0191 eV, Kane 0.5886 eV, excess 73.1 %
W =  5.0 nm: parabolic 0.3669 eV, Kane 0.2737 eV, excess 34.0 %
W =  8.0 nm: parabolic 0.1433 eV, Kane 0.1241 eV, excess 15.4 %
W = 10.0 nm: parabolic 0.0917 eV, Kane 0.0831 eV, excess 10.3 %
W = 15.0 nm: parabolic 0.0408 eV, Kane 0.0389 eV, excess 4.8 %
W = 20.0 nm: parabolic 0.0229 eV, Kane 0.0223 eV, excess 2.8 %
Neglected effects for the 5 nm fin (rough inputs):
Split-off energy                       0.33 eV
Three-level Kane model, level          0.2800 eV
Three-level minus simple Kane          6.3 meV
Wall conduction offset                 2.5 eV
Wall band gap                          6.5 eV
Wall mass implied by the same P        0.331 m0
Finite wall, Kane level                0.1485 eV
Finite wall, parabolic level           0.1390 eV
Finite wall, parabolic minus Kane      -9.5 meV
Finite minus hard wall, Kane           -125.2 meV
Wall stiffness at that level, Kane     0.830 1/nm
Wall stiffness there, parabolic        0.560 1/nm
Both wall edges infinitely far, level  0.1697 eV
Fin height                             30 nm
Shift from finite height               6.0 meV
Channel sheet density                  3.0e+12 1/cm^2
Relative permittivity                  13.9
Charge shift, from wall potential      23.0 meV
Band bending, centre above wall        30.3 meV
Gap at 77 K (rough)                    0.80 eV
Shift of level on cooling to 77 K      -12.4 meV
Bulk L valley above Gamma edge         0.55 eV
Bulk L edge above the Kane level       0.276 eV
```
